**Long-pulse extrapolation of growth per cycle with precursor decomposition**

For coverage-independent decomposition, the growth per cycle is \(G(t)=g(1-e^{-kt})+rt\), where \(t\) is the pulse length, \(g\) the self-limited growth, \(k\) the adsorption rate constant and \(r\) the decomposition growth rate. The program integrates the site balance numerically and asserts that the late-time line has slope \(r\) and intercept \(g\). It also asserts the general slope and intercept formulas for coverage-dependent decomposition and site reopening, and the intercept shift from a reaction that needs two free sites. Further assertions cover the bias of least-squares fits in finite windows, the propagation of thickness noise, and depletion in a well-mixed reactor followed through pulse and purge. For the rough HfO₂ example, the 2–8 s window returns 0.0798 nm for a true \(g\) of 0.08 nm, while the 0.5–2 s window returns 0.0603 nm. Decomposition ten times faster on free sites raises the long-pulse intercept by 15 %, and site reopening at the same slope lowers it by 3.3 %. Without decomposition, added slow adsorption sites with a rate constant of 0.1 s⁻¹ give a nearly straight 2–8 s curve, but the slope almost vanishes between 40 and 80 s, when the pulses are much longer than the 10 s time constant of these sites.

## Program and output

```python
# Result under test: with coverage-independent decomposition, growth per cycle is
#   G(t) = g*(1 - exp(-k*t)) + r*t,
# so the long-pulse line has slope r and zero-time intercept g.
# Also tested: how the intercept changes when the assumptions fail.
# t: precursor pulse length (s); g: self-limited growth per cycle (nm);
# k: adsorption rate constant (1/s); r: decomposition growth rate (nm/s);
# theta: fraction of adsorption sites covered; d: site reopening rate (1/s);
# F: precursor supply expressed as film growth over the coated area (nm/s);
# tau: gas residence time (s). Example parameters are round, rough values.
import numpy as np
from scipy.integrate import solve_ivp
from scipy import constants as const


def pulse_growth(times, k, g, r_free, r_covered, d=0.0, pair_rate=0.0):
    """Integrate the site balance and growth rate for a square pulse."""
    def rates(t, y):
        free = 1.0 - y[0]
        growth = (g * k * free + r_free * free + r_covered * y[0]
                  + pair_rate * free**2)
        return [k * free - d * y[0], growth]
    sol = solve_ivp(rates, (0.0, max(times)), [0.0, 0.0], t_eval=times,
                    method="DOP853", rtol=1e-10, atol=1e-13, max_step=0.1)
    assert sol.success
    return sol.y[1]


def late_line(times, growth):
    """Slope and zero-time intercept through two late points."""
    slope = (growth[1] - growth[0]) / (times[1] - times[0])
    return slope, growth[0] - slope * times[0]


def reactor_growth(t_pulse, k, g, r, F, tau):
    """Well-mixed reactor: pulse, then purge; pressure relative to supply."""
    def rates(t, y, valve):
        p, theta, _ = y
        growth = p * (g * k * (1.0 - theta) + r)
        return [(valve - p - growth / F) / tau, k * p * (1.0 - theta), growth]
    state = [0.0, 0.0, 0.0]
    for duration, valve in ((t_pulse, 1.0), (40.0 * tau, 0.0)):
        sol = solve_ivp(rates, (0.0, duration), state, args=(valve,),
                        method="DOP853", rtol=1e-10, atol=1e-13,
                        max_step=0.1)
        assert sol.success
        state = sol.y[:, -1]
    return state[2]


def intercept_weights(times):
    """Weights of the data in a least-squares zero-time intercept."""
    centred = times - times.mean()
    return 1.0 / len(times) - times.mean() * centred / np.sum(centred**2)


# Example inputs
g, k, r = 0.08, 3.0, 0.004
T = 620.0
p_precursor, p_total = 0.02, 1.0          # Torr
flow_total = 500.0                        # sccm
volume, area = 2.0e-3, 0.2                # m3, m2
film_density = 9.3                        # g/cm3
purge = 3.0                               # s
late = np.array([20.0, 30.0])

# Main result: integrated rate equations against the closed form
pulses = np.array([0.25, 0.5, 1.0, 2.0, 4.0, 8.0])
curve = pulse_growth(pulses, k, g, r, r)
assert np.allclose(curve, g * (1 - np.exp(-k * pulses)) + r * pulses,
                   rtol=0, atol=1e-8)
slope_main, intercept_main = late_line(late, pulse_growth(late, k, g, r, r))
assert abs(slope_main - r) < 1e-8 and abs(intercept_main - g) < 1e-7

# Cause: remove decomposition and the rise on doubling the pulse vanishes
curve_off = pulse_growth(pulses, k, g, 0.0, 0.0)
rise_on = curve[5] / curve[4] - 1
rise_off = curve_off[5] / curve_off[4] - 1
assert rise_on > 0.1 and abs(rise_off) < 1e-4

# General slope and intercept, at strong decomposition and reopening
for kk, dd, r0, r1 in ((1.3, 0.4, 0.03, 0.01), (2.0, 0.0, 0.00, 0.05),
                       (1.0, 1.5, 0.02, 0.06)):
    m_num, b_num = late_line(late, pulse_growth(late, kk, g, r0, r1, dd))
    m_formula = (dd * (kk * g + r0) + kk * r1) / (kk + dd)
    b_formula = kk * (kk * g + r0 - r1) / (kk + dd)**2
    assert abs(m_num - m_formula) < 1e-8
    assert abs(b_num - b_formula) < 1e-7

# Transient decomposition that needs two free sites
pair_rate = 0.05
_, b_pair = late_line(late, pulse_growth(late, k, g, r, r, 0.0, pair_rate))
assert abs(b_pair - g - pair_rate / (2 * k)) < 1e-7

# Example: three departures from coverage-independent decomposition
_, b_fast_free = late_line(late, pulse_growth(late, k, g, 10 * r, r))
_, b_covered = late_line(late, pulse_growth(late, k, g, 0.0, r))
x = r / (k * g)
d_same = k * x / (1 - x)
m_reopen, b_reopen = late_line(late,
                              pulse_growth(late, k, g, 0.0, 0.0, d_same))
assert abs(m_reopen - r) < 1e-8
assert abs(b_reopen - g * (1 - x)**2) < 1e-7

# Finite fitting windows
windows = {"short": np.array([0.5, 1.0, 1.5, 2.0]),
           "long": np.array([2.0, 4.0, 6.0, 8.0])}
fits = {}
for name, times in windows.items():
    fits[name] = np.polyfit(times, pulse_growth(times, k, g, r, r), 1)
    predicted = g * (1 - intercept_weights(times) @ np.exp(-k * times))
    assert abs(fits[name][1] - predicted) < 1e-7
    assert fits[name][1] < g and fits[name][0] > r
t_long = windows["long"]

# Thickness noise: propagation formula against random fits
thickness_noise, cycles = 0.1, 100
noise = thickness_noise / cycles
noise_intercept = noise * np.sqrt(np.sum(intercept_weights(t_long)**2))
rng = np.random.default_rng(7)
draws = rng.normal(0.0, noise, (len(t_long), 20000))
sampled = np.polyfit(t_long, draws, 1)[1].std()
assert abs(sampled / noise_intercept - 1) < 0.03   # sampling error 0.5 %

# Slow adsorption sites imitate decomposition in the long window
g_slow, k_slow = 0.04, 0.1


def slow_site_growth(times):
    return (pulse_growth(times, k, g, 0.0, 0.0)
            + pulse_growth(times, k_slow, g_slow, 0.0, 0.0))


slow_data = slow_site_growth(t_long)
slow_fit = np.polyfit(t_long, slow_data, 1)
slow_residual = np.max(np.abs(slow_data - np.polyval(slow_fit, t_long)))
assert slow_residual < noise
assert abs(slow_fit[1] - g) < 0.1 * g
very_long = np.array([40.0, 80.0])
slope_slow, _ = late_line(very_long, slow_site_growth(very_long))
slope_dec, _ = late_line(very_long, pulse_growth(very_long, k, g, r, r))
assert slope_slow < 0.1 * slow_fit[0] and abs(slope_dec - r) < 1e-8

# Reactor scale and reaction probabilities
kT = const.k * T
torr = const.torr
molecules_per_sccm = const.atm * 1e-6 / (const.k * 273.15) / 60
supply = flow_total * p_precursor / p_total * molecules_per_sccm
hf_per_nm3 = film_density * 1e-21 * const.N_A / (178.49 + 2 * 15.999)
F = supply / (area * 1e18 * hf_per_nm3)
tau = (p_total * torr * volume / kT) / (flow_total * molecules_per_sccm)
molar_mass = 178.49 + 4 * (14.007 + 3 * 12.011 + 8 * 1.008)
mass = molar_mass * 1e-3 / const.N_A
flux = p_precursor * torr / np.sqrt(2 * np.pi * mass * kT) * 1e-18
prob_ads = g * k * hf_per_nm3 / flux
prob_dec = r * hf_per_nm3 / flux
assert prob_dec < prob_ads < 1

# Pressure rise, tail and depletion: example and a strongly depleted case
for rr, FF in ((r, F), (0.02, 0.05)):
    grown = [reactor_growth(t, k, g, rr, FF, tau) for t in late]
    m_reactor, b_reactor = late_line(late, grown)
    assert abs(m_reactor - rr / (1 + rr / FF)) < 1e-7
    assert abs(b_reactor - g / (1 + rr / FF)) < 1e-6
    if FF == F:
        b_depleted = b_reactor
leftover = F * tau * np.exp(-purge / tau)

# Temperature drift across the long window, with Arrhenius decomposition
activation, drift = 1.5, 2.0              # eV, K
T_runs = T + drift * (t_long - t_long[0]) / (t_long[-1] - t_long[0])
r_runs = r * np.exp(activation * const.e / const.k * (1 / T - 1 / T_runs))
drift_data = g * (1 - np.exp(-k * t_long)) + r_runs * t_long
b_drift = np.polyfit(t_long, drift_data, 1)[1]
drift_shift = b_drift - fits["long"][1]


def show(label, value, unit, form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


def show_shift(label, value):
    print(f"{label}: {value:.5f} nm ({100 * (value / g - 1):+.2f} % of g)")


print("Inputs: illustrative values for HfO2 from TEMAHf and water")
show("self-limited growth g", g, "nm/cycle")
show("adsorption rate constant k", k, "1/s", ".2f")
show("decomposition growth rate r", r, "nm/s")
show("temperature", T, "K", ".1f")
print(f"precursor and total pressure: {p_precursor}, {p_total} Torr")
show("total flow", flow_total, "sccm", ".0f")
print(f"volume, coated area: {volume * 1e3:.1f} L, {area:.2f} m2")
show("film density", film_density, "g/cm3", ".1f")
print("Saturation curve: with decomposition, without")
for t, on, off in zip(pulses, curve, curve_off):
    print(f"pulse {t:.2f} s: {on:.5f}, {off:.5f} nm/cycle")
show("rise from 4 to 8 s, with decomposition", 100 * rise_on, "%", ".2f")
show("rise from 4 to 8 s, without", 100 * rise_off, "%", ".5f")
print("Least-squares lines")
for name, times in windows.items():
    print(f"{name} window pulses: {', '.join(str(t) for t in times)} s")
    show(f"{name} window slope", fits[name][0], "nm/s", ".5f")
    show_shift(f"{name} window intercept", fits[name][1])
print("Long-pulse intercept when assumptions fail")
show("small parameter r/(k g)", x, "", ".5f")
show_shift("free sites decompose 10 times faster", b_fast_free)
show_shift("decomposition on covered sites only", b_covered)
show("reopening rate giving the same slope", d_same, "1/s", ".5f")
show_shift("site reopening only", b_reopen)
show_shift("reactor depletion included", b_depleted)
print("Slow sites without decomposition")
print(f"slow growth and rate constant: {g_slow} nm, {k_slow} 1/s")
show("2-8 s fitted slope", slow_fit[0], "nm/s", ".5f")
show("2-8 s fitted intercept", slow_fit[1], "nm", ".5f")
show("true self-limited total", g + g_slow, "nm")
show("largest fit residual", slow_residual, "nm", ".5f")
show("40-80 s slope, slow sites", slope_slow, "nm/s", ".6f")
show("40-80 s slope, decomposition", slope_dec, "nm/s", ".6f")
print("Reactor and measurement scales")
show("supply F as film growth", F, "nm/s", ".3f")
show("gas residence time", tau, "s", ".3f")
show("adsorption probability per impact, free surface", prob_ads, "", ".2e")
show("decomposition probability per impact", prob_dec, "", ".2e")
print(f"film bound from gas left after {purge} s purge: {leftover:.1e} nm")
print(f"thickness noise: {thickness_noise} nm over {cycles} cycles")
show("noise of long-window intercept", noise_intercept, "nm", ".5f")
print(f"drift, activation energy: {drift} K, {activation} eV")
show("intercept shift from drift", drift_shift, "nm", ".5f")
print("PASS")
```

It prints:

```
Inputs: illustrative values for HfO2 from TEMAHf and water
self-limited growth g: 0.0800 nm/cycle
adsorption rate constant k: 3.00 1/s
decomposition growth rate r: 0.0040 nm/s
temperature: 620.0 K
precursor and total pressure: 0.02, 1.0 Torr
total flow: 500 sccm
volume, coated area: 2.0 L, 0.20 m2
film density: 9.3 g/cm3
Saturation curve: with decomposition, without
pulse 0.25 s: 0.04321, 0.04221 nm/cycle
pulse 0.50 s: 0.06415, 0.06215 nm/cycle
pulse 1.00 s: 0.08002, 0.07602 nm/cycle
pulse 2.00 s: 0.08780, 0.07980 nm/cycle
pulse 4.00 s: 0.09600, 0.08000 nm/cycle
pulse 8.00 s: 0.11200, 0.08000 nm/cycle
rise from 4 to 8 s, with decomposition: 16.67 %
rise from 4 to 8 s, without: 0.00061 %
Least-squares lines
short window pulses: 0.5, 1.0, 1.5, 2.0 s
short window slope: 0.01521 nm/s
short window intercept: 0.06026 nm (-24.68 % of g)
long window pulses: 2.0, 4.0, 6.0, 8.0 s
long window slope: 0.00403 nm/s
long window intercept: 0.07980 nm (-0.25 % of g)
Long-pulse intercept when assumptions fail
small parameter r/(k g): 0.01667
free sites decompose 10 times faster: 0.09200 nm (+15.00 % of g)
decomposition on covered sites only: 0.07867 nm (-1.67 % of g)
reopening rate giving the same slope: 0.05085 1/s
site reopening only: 0.07736 nm (-3.31 % of g)
reactor depletion included: 0.07962 nm (-0.47 % of g)
Slow sites without decomposition
slow growth and rate constant: 0.04 nm, 0.1 1/s
2-8 s fitted slope: 0.00249 nm/s
2-8 s fitted intercept: 0.08263 nm
true self-limited total: 0.1200 nm
largest fit residual: 0.00060 nm
40-80 s slope, slow sites: 0.000018 nm/s
40-80 s slope, decomposition: 0.004000 nm/s
Reactor and measurement scales
supply F as film growth: 0.841 nm/s
gas residence time: 0.139 s
adsorption probability per impact, free surface: 4.59e-04
decomposition probability per impact: 7.65e-06
film bound from gas left after 3.0 s purge: 5.1e-11 nm
thickness noise: 0.1 nm over 100 cycles
noise of long-window intercept: 0.00122 nm
drift, activation energy: 2.0 K, 1.5 eV
intercept shift from drift: -0.00127 nm
PASS
```
